**Coplanar depletion length of a two-dimensional electron gas**

**Statement.** A thin gate occupies x < 0 in the plane z = 0. Isotropic half-spaces of absolute permittivity ε₁ (above) and ε₂ (below) meet there. Fixed positive sheet charge qnₛ, with q > 0, fills x > 0, and the electrons that balance it are depleted from 0 < x < L. If the gas is an equipotential at V > 0 relative to the gate, then

L = 2(ε₁ + ε₂)V/(πqnₛ),

𝓔(x) = S √((L − x)/x), S = qnₛ/(ε₁ + ε₂),

where 𝓔 = −Eₓ is the in-plane field directed towards the gate.

**Two-mode model.** Put x = L(1 − cos θ)/2, with 0 < θ < π. For any trial length L the gap field has two modes, 1 and cos θ:

𝓔 dx/dθ = a₀ + a₁ cos θ, a₀ = V/π, a₁ = SL/2.

The first mode carries the voltage, and the second carries the gap charge. Equilibrium at the gas edge requires a₀ = a₁, which gives the stated L.

**Numbers.** The model represents unpassivated AlGaN/GaN in air, with the barrier thickness set to zero. Assumed parameters are nₛ = 10¹³ cm⁻² and relative permittivity 1 for air. The lower half-space is assumed isotropic, with the compiled GaN value parallel to c, 10.4 (Ioffe Institute, 300 K). At V = 100 V the model gives L = 401 nm and S = 0.159 V/nm.

| x/L | θ | Two-mode 𝓔 (V/nm) | General 𝓔 (V/nm) | Potential above gate (V) |
|---|---|---|---|---|
| 1/4 | π/3 | 0.275 | 0.275 | 60.9 |
| 1/2 | π/2 | 0.159 | 0.159 | 81.8 |
| 3/4 | 2π/3 | 0.0916 | 0.0916 | 94.2 |

The field columns agree because (1 + cos θ)/sin θ = √((L − x)/x). The potential is V(θ + sin θ)/π.

**Proof.** The potential is even in z, so the net sheet charge is (ε₁ + ε₂)E_z(x, 0⁺). Hence E_z = S in the gap, while Eₓ = 0 on the gate and the gas.

For z > 0 let w = x + iz and F = Eₓ − iE_z, which is analytic. Require F → 0 at infinity and edge singularities no stronger than an inverse square root. Choose √(w(w − L)) ~ w at infinity. The product (F + iS)√(w(w − L)) is then imaginary on the whole real axis. By Schwarz reflection it extends to an entire function of at most linear growth, so it equals i(αw + β) with real α and β.

Decay at infinity gives α = S. In the gap,

𝓔 = −(Sx + β)/√(x(L − x)).

Setting its integral from 0 to L equal to V gives β = −SL/2 − V/π, hence

𝓔 = [V/π + S(L/2 − x)]/√(x(L − x)).

This is the two-mode field. For x > L the electron density is

n = nₛ[x − L/2 − V/(πS)]/√(x(x − L)).

If a₀ > a₁, n is negative just outside the gap, which is impossible. If a₀ < a₁, the field just inside the gap drives electrons into it, so the edge is not in equilibrium. Therefore a₀ = a₁. Substitution gives the stated length and field, and n = nₛ√((x − L)/x) in the gas. ∎